# Two bond lengths in a substitutional alloy and the rigidity parameter $a^{**}$

## Statement

In a solid solution A$_{1-x}$B$_x$C, atoms A and B share one sublattice at random and C fills the other. Let $L^0_{AC}$ and $L^0_{BC}$ be the natural bond lengths and $\Delta=L^0_{BC}-L^0_{AC}$. Under the premises below, the mean lengths of the two kinds of bond are

$$\langle L_{AC}\rangle=L^0_{AC}+(1-a^{**})\,x\,\Delta ,\qquad \langle L_{BC}\rangle=L^0_{BC}-(1-a^{**})(1-x)\,\Delta .$$

Hence $\langle L_{BC}\rangle-\langle L_{AC}\rangle=a^{**}\Delta$ at every $x$, and the mean over all bonds follows Vegard's law, $\ell=L^0_{AC}+x\Delta$. Both kinds of bond have the same standard deviation,

$$s=|\Delta|\sqrt{x(1-x)}\,\sqrt{a^{**}+b\,\frac{da^{**}}{db}-(a^{**})^2},$$

where $b$ is the ratio of the bending to the stretching force constant. The number $a^{**}$ depends on the lattice and on $b$, and not on $x$ or $\Delta$.

For the rocksalt lattice with stiff straight angles,

$$a^{**}(b)=\frac1{\pi^2}\int_0^\pi\!\!\int_0^\pi\left[1+t-\sqrt{t(t+2)}\right]dk_y\,dk_z,$$

$$t=2b\left[(1-\cos k_y)^2+(1-\cos k_z)^2\right].$$

If all atoms beyond the C neighbours of one substituted atom are held fixed and bending is absent, the value is $3/z$ for coordination number $z$: $3/4$ in zinc-blende and $1/2$ in rocksalt.

## Premises

1. The crystal is a large cubic periodic cell. It keeps its cubic shape, and its size relaxes. Every bond joins a metal site (A or B) to a C site.
2. Each metal site holds B with probability $x$, independently of the others. Write $\sigma_j=1$ for B and $\sigma_j=0$ for A.
3. Displacements $u$ from the ideal sites are small. Bond $b'$ then has length $L_{b'}=\ell+(Ru)_{b'}$, where $(Ru)_{b'}$ is the relative displacement of its ends along the bond.
4. The energy is harmonic, with the same constants for A and B:
$$E=\frac K2\sum_{b'}\left(L_{b'}-L^0_{b'}\right)^2+\frac12u^TBu .$$
The bending matrix $B$ is proportional to a constant $\kappa$, with $b=\kappa/K$. It is unaffected by a change of $\ell$ and has the symmetry of the lattice.
5. The unit vectors of the bonds at each site sum to zero, and the $z$ bonds at a metal site are equivalent by symmetry.
6. $D=KR^TR+B$ is positive on all displacements other than uniform translations. $D^{-1}$ denotes the inverse on that space; it is the static lattice Green function.

## Proof

### Vegard's law for the mean

In $\sum_{b'}(Ru)_{b'}$ each $u_i$ is multiplied by the sum of the bond unit vectors at site $i$, up to sign. This sum vanishes by premise 5, so $\ell$ is the mean bond length. Setting $\partial E/\partial\ell=0$ gives $\sum_{b'}(L_{b'}-L^0_{b'})=0$. Therefore $\ell$ equals the mean natural length, which tends to $L^0_{AC}+x\Delta$ in a large cell.

### Response to the misfit

Let $\delta_{b'}=L^0_{b'}-\ell$. Setting $\partial E/\partial u=0$ gives $Du=KR^T\delta$, so the elongations are

$$Ru=P\delta,\qquad P=KRD^{-1}R^T .$$

Let $n_j$ be the vector with entry 1 on the $z$ bonds of metal site $j$ and 0 elsewhere. Up to a constant common to all bonds, $\delta=\Delta\sum_j(\sigma_j-x)\,n_j$. Such a constant produces no response, because $R^T$ applied to it is again a sum of bond unit vectors at each site. Thus

$$L_{b'}=\ell+\Delta\sum_jQ_{b'j}(\sigma_j-x),\qquad Q_{b'j}=(Pn_j)_{b'} .$$

### The two mean lengths

Take a bond $b'$ at metal site 0 and fix $\sigma_0$. The other terms average to zero by premise 2, which leaves

$$\langle L_{b'}\rangle=\ell+a^{**}\Delta(\sigma_0-x),\qquad a^{**}=Q_{b'0}=\frac1z\,n_0^TPn_0 .$$

The last equality uses the equivalence of the $z$ bonds. Inserting $\sigma_0=0$ and $\sigma_0=1$ gives the two stated lengths.

### The width

With $\sigma_0$ fixed, each remaining $\sigma_j$ has variance $x(1-x)$, so

$$s^2=\Delta^2x(1-x)\left[S-(a^{**})^2\right],\qquad S=\sum_jQ_{b'j}^2 ,$$

where the subtracted term removes $j=0$. Average $S$ over the $z$ bonds at site 0. By translation symmetry, the response of these bonds to all sites $j$ is the response of all bonds to site 0. Hence $S=|Pn_0|^2/z$.

Now put $f=R^Tn_0$, so that $a^{**}=(K/z)f^TD^{-1}f$. Differentiate at fixed $\kappa$, using $\partial D^{-1}/\partial K=-D^{-1}R^TRD^{-1}$:

$$K\frac{\partial a^{**}}{\partial K}=a^{**}-\frac{K^2}{z}f^TD^{-1}R^TRD^{-1}f=a^{**}-S .$$

Since $a^{**}$ depends on $K$ and $\kappa$ through $b=\kappa/K$ alone, the left side is $-b\,da^{**}/db$. Therefore $S=a^{**}+b\,da^{**}/db$, which proves the width formula.

### The rocksalt Green function

Label the sites by integer vectors $\mathbf n$, with metal on sites of even coordinate sum. Let each straight angle C–metal–C or metal–C–metal resist bending:

$$\frac12u^TBu=\frac\kappa2\sum_{\mathbf n}\sum_{\alpha}\sum_{\beta\ne\alpha}\left[u_\beta(\mathbf n+\hat\alpha)-2u_\beta(\mathbf n)+u_\beta(\mathbf n-\hat\alpha)\right]^2 .$$

To first order, the transverse second difference is $\ell$ times the departure of the angle from $\pi$. The three Cartesian components decouple. For a plane wave, the stretching of bonds along $x$ and the bending of lines along $y$ and $z$ give

$$D_x(\mathbf k)=K(2-2\cos k_x)+4\kappa\left[(1-\cos k_y)^2+(1-\cos k_z)^2\right]=K(2+2t-2\cos k_x).$$

The $x$ part of $f$ is $+1$ at $+\hat x$ and $-1$ at $-\hat x$, so its Fourier transform has squared modulus $4\sin^2k_x$. The three components contribute equally and $z=6$. In the limit of a large cell,

$$a^{**}=\frac{K}{z}\int\!\frac{d^3k}{(2\pi)^3}\,\frac{3\cdot4\sin^2k_x}{D_x(\mathbf k)}=\int\!\frac{d^3k}{(2\pi)^3}\,\frac{\sin^2k_x}{1+t-\cos k_x}.$$

The integral over $k_x$ is

$$\int_{-\pi}^{\pi}\frac{dk_x}{2\pi}\,\frac{\sin^2k_x}{1+t-\cos k_x}=1+t-\sqrt{t(t+2)} ,$$

which leaves the stated double integral. The integrand falls as $t$ grows, so $a^{**}$ falls from its limit 1 at $b\to0$ as bending stiffens.

Because $b\,dt/db=t$, the same integration gives

$$S=\frac1{\pi^2}\int_0^\pi\!\!\int_0^\pi\left[1+2t-(3+2t)\sqrt{\frac{t}{t+2}}\right]dk_y\,dk_z .$$

### Fixed second neighbours

Put one B atom in an AC host and let its $z$ C neighbours alone move. For tetrahedral and octahedral bonds, $\sum\hat r\hat r^T=(z/3)\mathbf 1$. With stretching alone, a neighbour therefore feels the isotropic restoring constant $Kz/3$. The misfit pushes it outward with force $K\Delta$. Its displacement is $3\Delta/z$, so the clamped value is $3/z$.

Clamping cannot raise the parameter, because

$$f^TD^{-1}f=\max_u\left(2f^Tu-u^TDu\right),$$

and fixing atoms restricts the maximisation. With bending in rocksalt, the restoring constant of a C neighbour along its bond to B is $2(K+6\kappa)$. Each of the two transverse lines through it adds $\kappa(1+4+1)$. Hence

$$a^{**}(b)\ge\frac1{2(1+6b)}.$$

## Numerical illustration: a rocksalt nitride electrode

Consider a model electrode film of a rocksalt metal nitride A$_{1-x}$B$_x$N with $x=0.3$. The natural bond lengths are assumed to be $L^0_{AN}=0.21$ nm and $L^0_{BN}=0.23$ nm, and the force-constant ratio is assumed to be $b=0.1$.

The double integrals give $a^{**}=0.423$ and $S=0.273$. The clamped lower bound is 0.312. The bond lengths follow:

| Quantity | Value (nm) |
|---|---|
| Mean over all bonds, $\ell$ | 0.2160 |
| $\langle L_{AN}\rangle$ | 0.2135 |
| $\langle L_{BN}\rangle$ | 0.2219 |
| Separation, $a^{**}\Delta$ | 0.00845 |
| Standard deviation of each kind, $s$ | 0.00282 |

The separation is 3.00 standard deviations. In this model film, the two kinds of bond keep distinct mean lengths while the mean over all bonds obeys Vegard's law.